**Direct and adiabatic ground energies of a corrugated hard-wall strip**

The program compares the two-dimensional ground energy $E$ of a strip of thickness $t_0+a\cos(2\pi x/\lambda)$ with the energy $E_{\rm ad}$ obtained from the bare lowest-subband potential. It asserts $E_{\rm ad}<E<E_{\rm diag}$ at every tabulated wavelength, where $E_{\rm diag}$ includes the diagonal correction, and it asserts that the gap $D=E-E_{\rm ad}$ grows at each step down in $\lambda$. The direct solver is tested against finite elements, the adiabatic solver against finite differences, and the long-wave and small-amplitude laws against computed eigenvalues. For $t_0=2$ nm, $a=0.2$ nm and a mass of 0.2 free-electron masses, $D$ rises from 0.022 meV at $\lambda=40$ nm to 19.8 meV at 2 nm. The local exponent $-d\ln D/d\ln\lambda$ falls from 2.86 to 1.28 over the same range. With 2 eV barriers in place of hard walls, the gap at 2 nm is 4.4 meV. The output also gives the effects of a gate field and of nonparabolicity on the gap, together with the thermal and band-filling energies.

## Verification by program

```python
"""Ground energy of a hard-wall strip 0 < z < t(x), t = t0 + a cos(q x).

Result under test: the bare adiabatic energy E_ad, from the potential
hbar^2 pi^2/(2 m t^2), lies below the true energy E. The gap D = E - E_ad
grows as the wavelength lam = 2 pi/q falls towards t0. Its limiting laws are
  fixed a, long waves : D = C a^1.5 q^3 / (2 pi sqrt(1+a))
  small a             : D = a^2 pi^2 [k cot k + 2 pi^2/q^2 - 3/2],
                        k^2 = pi^2 - q^2,
with C = pi^2/3 + 1/4. Solvers use t0 = 1 and hbar^2/2m = 1.
E_diag includes the diagonal correction C (t'/t)^2 and is an upper bound.
"""
import numpy as np
from numpy.polynomial import Legendre
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh

PI = np.pi
C_DIAG = PI**2 / 3 + 0.25


def lowest(h, s=None):
    return eigh(h, s, eigvals_only=True, subset_by_index=[0, 0])[0]


def x_basis(a, lam, nx, points=256):
    """Thickness, its slope, even periodic functions and their slopes."""
    q = 2 * PI / lam
    phase = 2 * PI * np.arange(points) / points
    k = np.arange(nx)[:, None]
    norm = np.where(k == 0, 1.0, np.sqrt(2.0))
    t = 1 + a * np.cos(phase)
    slope = -a * q * np.sin(phase)
    return (t, slope, norm * np.cos(k * phase),
            -norm * k * q * np.sin(k * phase))


def x_matrix(weight, left, right):
    return (left * weight) @ right.T / left.shape[1]


def z_matrices(nz):
    """Polynomials vanishing at u = 0 and u = 1, with their integrals."""
    nodes, weights = np.polynomial.legendre.leggauss(nz + 8)
    u, w = (nodes + 1) / 2, weights / 2
    g, dg = [], []
    for j in range(nz):
        p = Legendre.basis(j, domain=[0, 1])
        g.append(u * (1 - u) * p(u))
        dg.append((1 - 2 * u) * p(u) + u * (1 - u) * p.deriv()(u))
    g, dg = np.array(g), np.array(dg)
    return ((g * w) @ g.T, (g * w * u) @ dg.T, (dg * w * u**2) @ dg.T,
            (dg * w) @ dg.T, (g * w * u) @ g.T)


def direct(a, lam, field=0.0, nx=24, nz=12):
    """Two-dimensional ground energy; field adds the potential field*z."""
    t, slope, c, dc = x_basis(a, lam, nx)
    gg, gudg, dguudg, dgdg, gug = z_matrices(nz)
    overlap = np.kron(x_matrix(t, c, c), gg)
    cross = np.kron(x_matrix(slope, dc, c), gudg)
    h = (np.kron(x_matrix(t, dc, dc), gg) - cross - cross.T
         + np.kron(x_matrix(slope**2 / t, c, c), dguudg)
         + np.kron(x_matrix(1 / t, c, c), dgdg)
         + field * np.kron(x_matrix(t**2, c, c), gug))
    return lowest(h, overlap)


def adiabatic(a, lam, diagonal=False, field=0.0, nx=24):
    """One-dimensional ground energy in the lowest subband potential."""
    t, slope, c, dc = x_basis(a, lam, nx)
    if field == 0:
        v = PI**2 / t**2
    else:
        gg, _, _, dgdg, gug = z_matrices(12)
        v = np.array([lowest(dgdg / s**2 + field * s * gug, gg) for s in t])
    if diagonal:
        v = v + C_DIAG * (slope / t)**2
    return lowest(x_matrix(1.0, dc, dc) + x_matrix(v, c, c))


def gap(a, lam, nx=24, nz=12):
    return direct(a, lam, nx=nx, nz=nz) - adiabatic(a, lam, nx=nx)


def weak_gap(a, lam):
    q = 2 * PI / lam
    k = np.sqrt(complex(PI**2 - q**2))
    kcot = 1.0 if abs(k) < 1e-6 else (k / np.tan(k)).real
    return a**2 * PI**2 * (kcot + 2 * PI**2 / q**2 - 1.5)


def long_gap(a, lam):
    q = 2 * PI / lam
    return C_DIAG * a**1.5 * q**3 / (2 * PI * np.sqrt(1 + a))


def finite_elements(a, lam, n):
    """Linear triangles in physical x and z, on half a period."""
    x, u = np.meshgrid(np.linspace(0, lam / 2, n + 1),
                       np.linspace(0, 1, n + 1), indexing="ij")
    z = u * (1 + a * np.cos(2 * PI * x / lam))
    ids = np.arange((n + 1)**2).reshape(n + 1, n + 1)
    p00, p10 = ids[:-1, :-1].ravel(), ids[1:, :-1].ravel()
    p01, p11 = ids[:-1, 1:].ravel(), ids[1:, 1:].ravel()
    tri = np.vstack([np.column_stack([p00, p10, p11]),
                     np.column_stack([p00, p11, p01])])
    xt, zt = x.ravel()[tri], z.ravel()[tri]
    b = np.roll(zt, -1, axis=1) - np.roll(zt, -2, axis=1)
    c = np.roll(xt, -2, axis=1) - np.roll(xt, -1, axis=1)
    area = 0.5 * np.abs(b[:, 0] * c[:, 1] - b[:, 1] * c[:, 0])
    stiff = (b[:, :, None] * b[:, None, :] + c[:, :, None] * c[:, None, :])
    stiff = stiff / (4 * area[:, None, None])
    mass = area[:, None, None] / 12 * (1 + np.eye(3))
    rows = np.repeat(tri, 3, axis=1).ravel()
    cols = np.tile(tri, (1, 3)).ravel()
    size = (n + 1)**2
    free = ids[:, 1:-1].ravel()
    k = coo_matrix((stiff.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    m = coo_matrix((mass.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    k, m = k[free][:, free].tocsc(), m[free][:, free].tocsc()
    return eigsh(k, k=1, M=m, sigma=0.0, return_eigenvectors=False)[0]


def soft_walls(a, lam, barrier, nz=40, nx=8):
    """Direct and adiabatic energies for barriers of finite height."""
    t, _, c, dc = x_basis(a, lam, nx, points=64)
    margin = 1.0
    height = 2 * margin + 1 + a
    n = np.arange(1, nz + 1)
    minus, plus = n[:, None] - n, n[:, None] + n

    def cosine_integral(p, end):
        return end * np.sinc(p * end / height)

    inside = np.array([
        (cosine_integral(minus, margin + s) - cosine_integral(minus, margin)
         - cosine_integral(plus, margin + s) + cosine_integral(plus, margin))
        / height for s in t])
    local = np.diag((n * PI / height)**2) + barrier * (np.eye(nz) - inside)
    v = np.array([lowest(h) for h in local])
    pairs = (c[:, None, :] * c[None, :, :]).reshape(nx * nx, -1) / len(t)
    h = (pairs @ local.reshape(len(t), -1)).reshape(nx, nx, nz, nz)
    h = h.transpose(0, 2, 1, 3).reshape(nx * nz, nx * nz)
    kinetic = x_matrix(1.0, dc, dc)
    return (lowest(h + np.kron(kinetic, np.eye(nz))),
            lowest(kinetic + x_matrix(v, c, c)))


# Diagonal coefficient from a numerical thickness derivative.
nodes, weights = np.polynomial.legendre.leggauss(40)
t_test, step = 1.3, 1e-4
z_test = t_test * (nodes + 1) / 2


def subband(t):
    return np.sqrt(2 / t) * np.sin(PI * z_test / t)


derivative = (subband(t_test + step) - subband(t_test - step)) / (2 * step)
c_numeric = t_test**2 * np.sum(weights * t_test / 2 * derivative**2)
assert abs(c_numeric - C_DIAG) < 1e-5

# Direct solver against extrapolated finite elements.
fem_errors = []
for lam in (4.0, 1.0):
    coarse, fine = (finite_elements(0.1, lam, n) for n in (48, 96))
    fem_errors.append(abs((4 * fine - coarse) / 3 - direct(0.1, lam)))
assert max(fem_errors) < 5e-4

# Adiabatic solver against periodic finite differences.
points, lam = 400, 4.0
h_x = lam / points
eye = np.eye(points)
laplace = (np.roll(eye, 1, 0) + np.roll(eye, -1, 0) - 2 * eye) / h_x**2
t_grid = 1 + 0.1 * np.cos(2 * PI * np.arange(points) / points)
fd_energy = lowest(-laplace + np.diag(PI**2 / t_grid**2))
assert abs(fd_energy - adiabatic(0.1, lam)) < 2e-4

# Small-amplitude law and its two limits.
weak_ratios = [gap(0.005, s) / weak_gap(0.005, s) for s in (4, 2, 1, 0.5)]
assert max(abs(r - 1) for r in weak_ratios) < 0.01
q_long = 2 * PI / 40
weak_long = weak_gap(1.0, 40.0) / (C_DIAG * q_long**2 / 2)
weak_short = weak_gap(1.0, 0.01) / (PI**2 * 2 * PI / 0.01)
assert abs(weak_long - 1) < 0.01 and abs(weak_short - 1) < 0.01

# Long-wave law at fixed amplitude; first correction is linear in q.
long_ratios = [gap(0.1, s, nx=48, nz=10) / long_gap(0.1, s)
               for s in (80.0, 160.0)]
long_limit = 2 * long_ratios[1] - long_ratios[0]
assert abs(long_ratios[1] - 1) < 0.06 and abs(long_limit - 1) < 0.02

# Worked example: rough parameters of an ultrathin In2O3 channel.
t0_nm, a_nm, mass_ratio = 2.0, 0.2, 0.2
barrier_ev, alpha, temperature = 2.0, 0.5, 300.0
density_cm2, eps_film, eps_gate = 1e13, 9.0, 18.0
a = a_nm / t0_nm
mass = mass_ratio * sc.m_e
unit_ev = sc.hbar**2 / (2 * mass * (t0_nm * 1e-9)**2) / sc.e
mev = 1000 * unit_ev

print(f"mean thickness {t0_nm:.1f} nm, amplitude {a_nm:.1f} nm")
print(f"mass {mass_ratio:.2f} m_e")
print(f"energy unit hbar^2/(2 m t0^2) = {mev:.3f} meV")
print(f"flat-film ground energy = {PI**2 * mev:.2f} meV")
print(f"second subband above first = {3 * PI**2 * mev:.1f} meV")
swing = PI**2 * (1 / (1 - a)**2 - 1 / (1 + a)**2)
print(f"subband potential, peak to valley = {swing * mev:.1f} meV")
print(f"localization wavelength = {t0_nm * np.sqrt(2 / a):.2f} nm")
print(f"diagonal coefficient C = {C_DIAG:.5f}, numeric {c_numeric:.5f}")
print("energies in meV, wavelength in nm, p = -dlnD/dlnlam")
print("   lam    E_ad       E   E_diag       D     p  D_weak")
gaps, exponents = [], []
for lam_nm in (40, 20, 12, 8, 6, 4, 3, 2):
    lam = lam_nm / t0_nm
    e_ad, e = adiabatic(a, lam), direct(a, lam)
    e_diag = adiabatic(a, lam, diagonal=True)
    assert e_ad < e < e_diag
    assert e < PI**2 / (1 - a)**2
    d = e - e_ad
    p = -np.log(gap(a, 1.02 * lam) / gap(a, lam / 1.02)) / np.log(1.02**2)
    gaps.append(d)
    exponents.append(p)
    print(f"{lam_nm:6.1f} {e_ad*mev:7.2f} {e*mev:7.2f} {e_diag*mev:8.2f}"
          f" {d*mev:7.3f} {p:5.2f} {weak_gap(a, lam)*mev:7.3f}")
assert all(later > earlier for earlier, later in zip(gaps, gaps[1:]))
assert exponents[0] > 2 > exponents[-1]
for lam, d in ((20.0, gaps[0]), (1.0, gaps[-1])):
    assert abs(gap(a, lam, nx=32, nz=15) / d - 1) < 1e-3

e, e_ad = direct(a, 1.0), adiabatic(a, 1.0)
d_mev = (e - e_ad) * mev
ceiling = PI**2 / (1 - a)**2 - e_ad
print(f"D at 2 nm / D at 40 nm = {gaps[-1] / gaps[0]:.1f}")
print(f"D/E at 2 nm = {100 * (e - e_ad) / e:.2f} percent")
print(f"upper bound on D at 2 nm = {ceiling * mev:.1f} meV")
print(f"finite-element energy mismatch = {max(fem_errors) * mev:.5f} meV")
print("D/weak law, a=0.005 t0, lam/t0=4,2,1,0.5:",
      " ".join(f"{r:.4f}" for r in weak_ratios))
print("D/long-wave law, a=0.1 t0, lam/t0=80,160:",
      " ".join(f"{r:.4f}" for r in long_ratios))
print(f"long-wave ratio extrapolated = {long_limit:.4f}")

# Neglected effects, all at the shortest wavelength.
barrier = barrier_ev / unit_ev
flat_root = brentq(lambda k: k * np.tan(k / 2) - np.sqrt(barrier - k**2),
                   0.1, min(PI, np.sqrt(barrier)) - 1e-9)
soft_flat = soft_walls(0.0, 1.0, barrier)[0]
assert abs(soft_flat - flat_root**2) < 2e-3
soft_e, soft_ad = soft_walls(a, 1.0, barrier)
small_e, small_ad = soft_walls(a, 1.0, barrier, nz=32, nx=7)
soft_gap = soft_e - soft_ad
assert 0 < soft_gap < e - e_ad
assert abs((small_e - small_ad) / soft_gap - 1) < 0.03
print("neglected effects at lam = 2 nm:")
print(f"barrier {barrier_ev:.1f} eV: flat energy {soft_flat*mev:.1f} meV")
print(f"barrier {barrier_ev:.1f} eV: E {soft_e*mev:.1f} meV,"
      f" D {soft_gap*mev:.2f} meV")

field_si = sc.e * density_cm2 * 1e4 / (sc.epsilon_0 * eps_film)
field = field_si * t0_nm * 1e-9 / unit_ev
print(f"sheet density {density_cm2:.1e} cm^-2")
print(f"film permittivity {eps_film:.0f}, gate oxide {eps_gate:.0f}")
print(f"field in film = {field_si / 1e8:.2f} MV/cm")
print(f"field in gate oxide = {field_si*eps_film/eps_gate/1e8:.2f} MV/cm")
for sign, wall in ((1, "flat"), (-1, "rough")):
    d_field = direct(a, 1.0, sign * field) - adiabatic(a, 1.0,
                                                      field=sign * field)
    assert d_field > 0
    print(f"D, field pulling to {wall} wall = {d_field * mev:.2f} meV")


def nonparabolic(energy_ev):
    return (np.sqrt(1 + 4 * alpha * energy_ev) - 1) / (2 * alpha)


np_e, np_ad = nonparabolic(e * unit_ev), nonparabolic(e_ad * unit_ev)
print(f"nonparabolicity {alpha:.1f} /eV: E {1000*np_e:.1f} meV,"
      f" D {1000*(np_e-np_ad):.2f} meV")
thermal = 1000 * sc.k * temperature / sc.e
filling = 1000 * density_cm2 * 1e4 * PI * sc.hbar**2 / mass / sc.e
print(f"thermal energy at {temperature:.0f} K = {thermal:.2f} meV")
print(f"D / thermal energy = {d_mev / thermal:.2f}")
print(f"flat-film band filling at 0 K = {filling:.1f} meV")
print(f"lateral energy hbar^2 q^2/2m = {(2 * PI)**2 * mev:.0f} meV")
print("PASS")
```

Output:

```
mean thickness 2.0 nm, amplitude 0.2 nm
mass 0.20 m_e
energy unit hbar^2/(2 m t0^2) = 47.625 meV
flat-film ground energy = 470.04 meV
second subband above first = 1410.1 meV
subband potential, peak to valley = 191.8 meV
localization wavelength = 8.94 nm
diagonal coefficient C = 3.53987, numeric 3.53987
energies in meV, wavelength in nm, p = -dlnD/dlnlam
   lam    E_ad       E   E_diag       D     p  D_weak
  40.0  401.28  401.30   401.30   0.022  2.86   0.083
  20.0  413.89  414.04   414.04   0.150  2.72   0.330
  12.0  429.98  430.56   430.59   0.582  2.58   0.905
   8.0  446.61  448.21   448.32   1.602  2.39   1.984
   6.0  457.47  460.55   460.85   3.079  2.14   3.411
   4.0  467.75  474.57   475.86   6.823  1.79   7.051
   3.0  471.79  482.86   486.44  11.074  1.58  11.363
   2.0  474.76  494.54   508.04  19.776  1.28  20.877
D at 2 nm / D at 40 nm = 913.2
D/E at 2 nm = 4.00 percent
upper bound on D at 2 nm = 105.5 meV
finite-element energy mismatch = 0.00002 meV
D/weak law, a=0.005 t0, lam/t0=4,2,1,0.5: 0.9992 0.9999 0.9998 0.9992
D/long-wave law, a=0.1 t0, lam/t0=80,160: 0.9633 0.9814
long-wave ratio extrapolated = 0.9995
neglected effects at lam = 2 nm:
barrier 2.0 eV: flat energy 271.4 meV
barrier 2.0 eV: E 277.7 meV, D 4.42 meV
sheet density 1.0e+13 cm^-2
film permittivity 9, gate oxide 18
field in film = 2.01 MV/cm
field in gate oxide = 1.01 MV/cm
D, field pulling to flat wall = 15.45 meV
D, field pulling to rough wall = 24.85 meV
nonparabolicity 0.5 /eV: E 410.3 meV, D 14.09 meV
thermal energy at 300 K = 25.85 meV
D / thermal energy = 0.76
flat-film band filling at 0 K = 119.7 meV
lateral energy hbar^2 q^2/2m = 1880 meV
PASS
```
